# Copper ion diffusion among wells of Gaussian depth: verification in Python

```python
# RESULT UNDER TEST: ions hop on a cubic lattice of wells with Gaussian energies
# (mean 0, spread sigma) over saddles of one common energy B. Then
#   D = a^2 nu exp(-beta B - beta^2 sigma^2 / 2),  beta = 1/(k T),
# and the Arrhenius slope -d ln D / d beta is B + beta sigma^2.
# a: site spacing, nu: attempt frequency per neighbour, x = q F a / (2 k T),
# F: field. Energies in eV. In the lattice tests rates are in units of
# nu exp(-beta B) and lengths in units of a.
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq

kB = const.k / const.e
sigma, B, T = 0.1, 0.8, 400.0
a_nm, nu, film_nm, field_MVcm = 0.5, 1e13, 100.0, 1.0
kappa, filling, saddle_spread = 3.0, 1e-6, 0.05
beta = 1 / (kB * T)
rise = beta * sigma**2
s2 = (beta * sigma)**2
x = field_MVcm * 1e8 * a_nm * 1e-9 * beta / 2
rng = np.random.default_rng(7)

# ---------- Gaussian averages by midpoint quadrature ----------
u = (np.arange(24000) + 0.5) * 0.001 - 12
E_grid = sigma * u
weight = np.exp(-u**2 / 2)
weight /= weight.sum()


def log_average(b, cut=12.0):
    """ln <exp(-b E)>, wells deeper than cut*sigma removed."""
    keep = u > -cut
    return np.log(np.sum(weight[keep] * np.exp(-b * E_grid[keep]))
                  / np.sum(weight[keep]))


def slope(f, b, h=0.01):
    return (f(b + h) - f(b - h)) / (2 * h)


rise_quad = slope(log_average, beta)
assert abs(rise_quad - rise) < 1e-6
assert abs(log_average(beta) - s2 / 2) < 1e-6
occupied = weight * np.exp(-beta * E_grid)
occupied /= occupied.sum()
occ_mean = np.sum(occupied * E_grid)
occ_width = np.sqrt(np.sum(occupied * (E_grid - occ_mean)**2))
assert abs(occ_mean + rise) < 1e-6 and abs(occ_width - sigma) < 1e-6
start_change = -slope(lambda b: log_average(-b), beta)
assert abs(start_change + rise) < 1e-6
b_cold, b_hot = 1 / (kB * 350), 1 / (kB * 450)
secant = (log_average(b_cold) - log_average(b_hot)) / (b_cold - b_hot)
assert abs(secant - sigma**2 * (b_cold + b_hot) / 2) < 1e-6
site_variance = np.exp(log_average(2 * beta) - 2 * log_average(beta)) - 1
assert abs(site_variance / np.expm1(s2) - 1) < 1e-4


# ---------- hopping generator of a periodic three-dimensional cell ----------
def neighbours(n):
    index = np.arange(n**3).reshape(n, n, n)
    return [np.roll(index, -1, axis=k).ravel() for k in range(3)]


def generator(E, saddle, b, n, q=0.0, tilt=0.0):
    """Rates i -> j with Bloch phase exp(-i q dx); tilt is the field x."""
    M = np.zeros((n**3, n**3), complex)
    i = np.arange(n**3)
    for axis, j in enumerate(neighbours(n)):
        t, p = (tilt, q) if axis == 0 else (0.0, 0.0)
        forward = np.exp(-b * (saddle[axis] - E) + t)
        backward = np.exp(-b * (saddle[axis] - E[j]) - t)
        M[j, i] += forward * np.exp(-1j * p)
        M[i, j] += backward * np.exp(1j * p)
        M[i, i] -= forward
        M[j, j] -= backward
    return M


def slowest(M):
    values = np.linalg.eigvals(M)
    return values[np.argmax(values.real)]


n = 4
E_cell = sigma * rng.standard_normal(n**3)
flat = np.zeros((3, n**3))
for b in (beta, 1 / (kB * 600)):
    q = 0.005
    D_eig = -slowest(generator(E_cell, flat, b, n, q)).real / q**2
    assert abs(D_eig * np.mean(np.exp(-b * E_cell)) - 1) < 3e-3

# drift velocity at finite field, and hops made per site of advance
q = 0.001
v_eig = -slowest(generator(E_cell, flat, beta, n, q, x)).imag / q
v_formula = 2 * np.sinh(x) / np.mean(np.exp(-beta * E_cell))
assert abs(v_eig / v_formula - 1) < 3e-3
M = generator(E_cell, flat, beta, n, 0.0, x).real
values, vectors = np.linalg.eig(M)
steady = vectors[:, np.argmax(values.real)].real
steady /= steady.sum()
hops_per_site = (np.cosh(x) + 2) / np.sinh(x)
assert abs(-np.diag(M) @ steady / v_eig / hops_per_site - 1) < 3e-3

# ---------- displacement in time: equilibrium and random starts ----------
cell = sigma * rng.standard_normal(6)
chain = np.tile(cell, 41)
w = np.exp(beta * chain)
G = np.diag(w[:-1], -1) + np.diag(w[1:], 1)
G -= np.diag(G.sum(axis=0))
D_chain = 1 / np.mean(np.exp(-beta * cell))
starts = 120 + np.arange(6)
p_eq = np.exp(-beta * cell) / np.sum(np.exp(-beta * cell))


def square_displacement(t):
    P = expm(G * t)[:, starts]
    return np.sum(P * (np.arange(len(chain))[:, None] - starts)**2, axis=0)


late = {}
for k in (0.01, 1.0, 50.0, 100.0):
    late[k] = square_displacement(k / D_chain)
    assert abs(late[k] @ p_eq / (2 * k) - 1) < 1e-5
assert abs((late[100.0] - late[50.0]).mean() / 100 - 1) < 2e-3
t_short = 1e-4 / w.max()
early = square_displacement(t_short).mean() / (2 * t_short)
assert abs(early / np.mean(np.exp(beta * cell)) - 1) < 2e-3

# ---------- steady permeation between contacts of fixed activity ----------
N = 40
wp = np.exp(beta * sigma * rng.standard_normal(N))


def permeation(rates):
    A = np.diag(-2 * rates) + np.diag(rates[:-1], -1) + np.diag(rates[1:], 1)
    source = np.zeros(N)
    source[0] = -1.0
    p = np.linalg.solve(A, source)
    return rates[-1] * p[-1], p.sum()


flux_dis, stored_dis = permeation(wp)
flux_ord, stored_ord = permeation(np.ones(N))
assert abs(flux_dis / flux_ord - 1) < 1e-8
assert stored_dis > 2 * stored_ord


# ---------- scattered saddles: conductance of a random network ----------
def network(saddle, b, n):
    g = np.exp(-b * saddle)
    L = np.zeros((n**3, n**3))
    i = np.arange(n**3)
    nb = neighbours(n)
    for axis, j in enumerate(nb):
        L[i, j] -= g[axis]
        L[j, i] -= g[axis]
        L[i, i] += g[axis]
        L[j, j] += g[axis]
    drive = -g[0].copy()
    drive[nb[0]] += g[0]
    phi = np.zeros(n**3)
    phi[1:] = np.linalg.solve(L[1:, 1:], drive[1:])
    return np.mean(g[0] * (phi - phi[nb[0]] + 1))


b6, q = 1 / (kB * 600), 0.005
S_cell = saddle_spread * rng.standard_normal((3, n**3))
D_both = -slowest(generator(E_cell, S_cell, b6, n, q)).real / q**2
D_split = network(S_cell, b6, n) / np.mean(np.exp(-b6 * E_cell))
assert abs(D_both / D_split - 1) < 5e-3
changes = []
for _ in range(8):
    S = saddle_spread * rng.standard_normal((3, 9**3))
    changes.append(-slope(lambda b: np.log(network(S, b, 9)), beta, 0.5))
saddle_change = np.mean(changes)
saddle_error = np.std(changes, ddof=1) / np.sqrt(len(changes))
assert saddle_change < -3 * saddle_error


# ---------- site filling: at most one ion per well ----------
def beta_mu(b, c):
    def mismatch(y):
        return np.log(np.sum(weight / (1 + np.exp(b * E_grid - y)))) - np.log(c)
    return brentq(mismatch, -80, 50, xtol=1e-12)


def filled_rise(c):
    return -slope(lambda b: beta_mu(b, c), beta)


assert abs(filled_rise(1e-10) - rise) < 1e-4
assert filled_rise(1e-2) < filled_rise(filling) < rise

# ---------- worked example ----------
D0 = (a_nm * 1e-7)**2 * nu
D_ord = D0 * np.exp(-beta * B)
D = D_ord * np.exp(-s2 / 2)
E_app = B + rise
assert abs(D0 * np.exp(s2 / 2) * np.exp(-beta * E_app) / D - 1) < 1e-10
mobility = D * beta
velocity = 2 * D / (a_nm * 1e-7) * np.sinh(x)


def log_velocity(b):
    return np.log(np.sinh(x * b / beta)) - b * B - log_average(b)


E_drift = -slope(log_velocity, beta)
assert abs(E_drift - (E_app - x / np.tanh(x) / beta)) < 1e-6
hops = film_nm / a_nm * hops_per_site
ion_variance = 2 * (site_variance + 1) - 1
density = filling / (a_nm * 1e-9)**3
repulsion = const.e * density**(1 / 3) / (4 * np.pi * const.epsilon_0 * kappa)
space_field = const.e * density * film_nm * 1e-9 / (kappa * const.epsilon_0)
h_nu = const.h * nu / const.e

print(f"well spread sigma = {sigma} eV, mean barrier B = {B} eV, T = {T:.0f} K")
print(f"site spacing = {a_nm} nm, attempt frequency = {nu:.0e} 1/s")
print(f"film = {film_nm:.0f} nm, field = {field_MVcm} MV/cm, permittivity = {kappa}")
print(f"thermal energy kT = {1/beta:.5f} eV, sigma/kT = {np.sqrt(s2):.4f}")
print(f"rise of Arrhenius slope, formula = {rise:.4f} eV")
print(f"rise of Arrhenius slope, quadrature = {rise_quad:.4f} eV")
print(f"rise of effective barrier at one T = {rise/2:.4f} eV")
print(f"secant rise, 350 to 450 K = {secant:.4f} eV")
print(f"apparent activation energy = {E_app:.4f} eV")
print(f"slowdown and prefactor enhancement = {np.exp(s2/2):.2f}")
print(f"true prefactor a^2 nu = {D0:.3e} cm2/s")
print(f"apparent prefactor = {D0*np.exp(s2/2):.3e} cm2/s")
print(f"D without disorder = {D_ord:.3e} cm2/s")
print(f"D with disorder = {D:.3e} cm2/s")
print(f"mean energy of occupied wells = {occ_mean:.4f} eV, width {occ_width:.4f} eV")
print(f"slope change just after random placement = {start_change:.4f} eV")
print(f"permeation flux, disordered/ordered = {flux_dis/flux_ord:.6f}")
print(f"ions stored in that 40-site chain, ratio = {stored_dis/stored_ord:.1f}")
print(f"low-field mobility = {mobility:.3e} cm2/Vs")
print(f"field parameter x = {x:.4f}, sinh(x)/x = {np.sinh(x)/x:.4f}")
print(f"drift velocity = {velocity:.3e} cm/s")
print(f"mean transit time = {film_nm*1e-7/velocity:.2f} s")
print(f"activation energy of drift velocity = {E_drift:.4f} eV")
print(f"mean dwell time per visit, no field = {np.exp(beta*B+s2/2)/(6*nu):.3e} s")
print(f"dwell time in well at -{rise:.2f} eV = {np.exp(beta*E_app)/(6*nu):.3f} s")
for cut in (3, 4, 5):
    cut_rise = slope(lambda b: log_average(b, cut), beta)
    print(f"rise if wells deeper than {cut} sigma are absent = {cut_rise:.4f} eV")
print(f"relative variance of mean dwell time over sites = {site_variance:.0f}")
print(f"hops in one film crossing = {hops:.0f}")
print(f"relative scatter of one ion's transit, estimate = "
      f"{np.sqrt(ion_variance/hops):.2f}")
for c in (filling, 1e-4, 1e-2):
    print(f"rise at {c:.0e} ions per site, mean field = {filled_rise(c):.4f} eV")
print(f"slope change from saddle spread {saddle_spread} eV = "
      f"{saddle_change:.4f} +/- {saddle_error:.4f} eV")
print(f"ion density = {density*1e-6:.2e} 1/cm3")
print(f"repulsion at mean ion distance = {repulsion:.4f} eV")
print(f"space-charge field across film = {space_field*1e-8:.4f} MV/cm")
print(f"Wigner tunnelling factor = {1+(h_nu*beta)**2/24:.4f}")
print(f"tunnelling crossover temperature = {h_nu/(2*np.pi*kB):.0f} K")
print("all tests passed")
```

Printed output:

```
well spread sigma = 0.1 eV, mean barrier B = 0.8 eV, T = 400 K
site spacing = 0.5 nm, attempt frequency = 1e+13 1/s
film = 100 nm, field = 1.0 MV/cm, permittivity = 3.0
thermal energy kT = 0.03447 eV, sigma/kT = 2.9011
rise of Arrhenius slope, formula = 0.2901 eV
rise of Arrhenius slope, quadrature = 0.2901 eV
rise of effective barrier at one T = 0.1451 eV
secant rise, 350 to 450 K = 0.2947 eV
apparent activation energy = 1.0901 eV
slowdown and prefactor enhancement = 67.24
true prefactor a^2 nu = 2.500e-02 cm2/s
apparent prefactor = 1.681e+00 cm2/s
D without disorder = 2.082e-12 cm2/s
D with disorder = 3.096e-14 cm2/s
mean energy of occupied wells = -0.2901 eV, width 0.1000 eV
slope change just after random placement = -0.2901 eV
permeation flux, disordered/ordered = 1.000000
ions stored in that 40-site chain, ratio = 25.2
low-field mobility = 8.981e-13 cm2/Vs
field parameter x = 0.7253, sinh(x)/x = 1.0900
drift velocity = 9.789e-07 cm/s
mean transit time = 10.22 s
activation energy of drift velocity = 1.0498 eV
mean dwell time per visit, no field = 1.346e-02 s
dwell time in well at -0.29 eV = 0.905 s
rise if wells deeper than 3 sigma are absent = 0.2165 eV
rise if wells deeper than 4 sigma are absent = 0.2649 eV
rise if wells deeper than 5 sigma are absent = 0.2856 eV
relative variance of mean dwell time over sites = 4520
hops in one film crossing = 828
relative scatter of one ion's transit, estimate = 3.30
rise at 1e-06 ions per site, mean field = 0.2889 eV
rise at 1e-04 ions per site, mean field = 0.2711 eV
rise at 1e-02 ions per site, mean field = 0.1929 eV
slope change from saddle spread 0.05 eV = -0.0151 +/- 0.0005 eV
ion density = 8.00e+15 1/cm3
repulsion at mean ion distance = 0.0096 eV
space-charge field across film = 0.0483 MV/cm
Wigner tunnelling factor = 1.0600
tunnelling crossover temperature = 76 K
all tests passed
```
